\section*{Equilibrium strain and dislocation spacing of InGaAs films on GaAs}

\section{Problem}

A cubic (001) film of thickness $h$ grows on a thick substrate with a smaller lattice constant. Its misfit is
\begin{equation}
f=\frac{a_f-a_s}{a_f}>0 .
\end{equation}
A thin film is coherent: it is compressed by the whole misfit. A thicker film can lower its energy by forming two equal, orthogonal arrays of interface dislocations of spacing $S$. Let $\varepsilon$ be the magnitude of the compressive in-plane strain that remains.

\begin{enumerate}
\item Estimate by scaling how $\varepsilon$ depends on $h$ and $f$.
\item Minimize the energy, giving each dislocation the energy of an isolated line. Find $\varepsilon$ and the critical thickness $h_c$.
\item Include the interactions within each array. Which conclusions survive?
\item Find $\varepsilon$ and $S$ for 100 nm of In$_{0.2}$Ga$_{0.8}$As on GaAs.
\end{enumerate}

Film and substrate have the same isotropic elastic constants: shear modulus $\mu$ and Poisson ratio $\nu$. The dislocations are of the $60^\circ$ type, with Burgers vector $\tfrac12a_s[101]$ and line $[1\bar10]$, or equivalents. With $b=a_s/\sqrt2$, the Burgers vector has an in-plane edge part $b_x=b/2$, a normal edge part $b_z=b/\sqrt2$ and a screw part $b_s=b/2$. The angle between Burgers vector and line is $\beta=60^\circ$.

The example takes the following inputs as given; they are rough and not meant as reference data. The lattice constants are $a=0.5653$ nm for GaAs and 0.6058 nm for InAs, with linear interpolation for the alloy. The cubic constants are $C_{11}=119$, $C_{12}=54$ and $C_{44}=59$ GPa.

\section{First estimate by scaling}

The film stores an elastic energy per area of about $\mu\varepsilon^2h$. Relaxing the strain by $f-\varepsilon$ takes about $(f-\varepsilon)/b$ dislocations per length. The strain around a screw dislocation is $b/(2\pi r)$, so its energy per length between the core, $r\sim b$, and the surface, $r\sim h$, is
\begin{equation}
\int_b^h\frac{\mu}{2}\left(\frac{b}{2\pi r}\right)^2 2\pi r\,dr
=\frac{\mu b^2}{4\pi}\ln\frac hb .
\end{equation}
Ignoring the factor 2 for two arrays and the geometry of the Burgers vector,
\begin{equation}
E\sim\mu\varepsilon^2h+\frac{f-\varepsilon}{b}\,\frac{\mu b^2}{4\pi}\ln\frac hb .
\end{equation}
Setting $dE/d\varepsilon=0$ gives
\begin{equation}
\varepsilon\sim\frac{b}{8\pi h}\ln\frac hb .
\label{eq:scaling}
\end{equation}
The misfit has dropped out because the dislocation cost is linear in $f-\varepsilon$: each further line costs the same, however many are present. For $b=0.3997$ nm and $h=100$ nm, $\ln(h/b)=5.52$ and $\varepsilon\sim0.09\,\%$. If nearly all misfit is relieved, $S\sim b/f$. Here $a_f=0.5734$ nm and $f=1.413\,\%$, so $S\sim28$ nm.

\section{Solution with isolated-line energies}

\subsection{Film energy and dislocation count}

Let both in-plane strains be $e$. The free surface requires
\begin{equation}
\sigma_{zz}=\lambda(2e+e_z)+2\mu e_z=0,
\qquad \lambda=\frac{2\mu\nu}{1-2\nu},
\end{equation}
so $e_z=-2\nu e/(1-\nu)$ and $2e+e_z=2e(1-2\nu)/(1-\nu)$. The in-plane stress is
\begin{equation}
\sigma=2\mu e+\lambda(2e+e_z)=Me,\qquad
M=2\mu\frac{1+\nu}{1-\nu}.
\end{equation}
Two directions each contribute $\sigma e/2$, so the energy per area is $M\varepsilon^2h$.

For the count, the atomic planes normal to $x$ have spacing $b_x$ in the substrate and $b_x(1-\varepsilon)/(1-f)$ in the compressed film. One substrate plane ends at each dislocation, hence
\begin{equation}
\frac1S=\frac1{b_x}\left(1-\frac{1-f}{1-\varepsilon}\right)
=\frac{f-\varepsilon}{b_x(1-\varepsilon)}
\simeq\frac{f-\varepsilon}{b_x}.
\label{eq:count}
\end{equation}
The last step has relative error $\varepsilon$.

\subsection{Energy of a dislocation below a free surface}

Let $z$ run downwards from the surface, with the interface at $z=h$, $x$ across the lines and $y$ along them. A dislocation is made by cutting vertically from interface to surface and displacing the cut faces by the Burgers vector. An array of such cuts is a plastic strain in $0<z<h$:
\begin{equation}
b_i\sum_n\delta(x-nS)=\frac{b_i}{S}\Big[1+2\sum_{n\ge1}\cos k_nx\Big],
\quad k_n=\frac{2\pi n}{S}.
\label{eq:comb}
\end{equation}
The energy of one harmonic, $c\cos kx$, is needed. Since the stress is in equilibrium and the surface is free, the stress does no net work on the total strain. The elastic energy is therefore $-\frac12\int\sigma p$, where $p$ is the plastic strain.

\paragraph{Edge parts.} Write $\sigma_{xx}=\partial_z^2\phi$, $\sigma_{zz}=\partial_x^2\phi$, $\sigma_{xz}=-\partial_x\partial_z\phi$. In plane strain, compatibility of the total strain gives
\begin{equation}
\frac{1}{E'}\nabla^4\phi=-\partial_z^2p_{xx}+\partial_x\partial_zp_\gamma,
\qquad E'=\frac{2\mu}{1-\nu},
\end{equation}
with $p_\gamma$ the plastic shear. The equation $(d_z^2-k^2)^2G=\delta(\zeta)$, $\zeta=z-h$, has the decaying solution $G=(1+k|\zeta|)e^{-k|\zeta|}/(4k^3)$.

For $b_x$, $\phi=F(z)\cos kx$ has the source $E'c\,\delta'(\zeta)$, with particular solution
\begin{equation}
F_p=E'c\,G'=-\frac{E'c}{4k}\,\zeta e^{-k|\zeta|}.
\end{equation}
A free surface needs $F(0)=F'(0)=0$. Add $(A+Bz)e^{-kz}$ with $A=-F_p(0)$ and $B=kA-F_p'(0)$. With $q=kh$,
\begin{equation}
kA=-\frac{E'c}{4k}\,q\,e^{-q},\qquad
B=\frac{E'c}{4k}(1-2q)e^{-q}.
\end{equation}
Then $F'(h)=-E'c/(4k)+[(1-q)B-kA]e^{-q}$, or
\begin{equation}
F'(h)=-\frac{E'c}{4k}g_x,\quad
g_x=1-e^{-2q}(1-2q+2q^2).
\end{equation}
The energy per area is $-\frac c4\int_0^hF''dz=-\frac c4F'(h)=E'c^2g_x/(16k)$.

For $b_z$, $\phi=F\sin kx$ has the source $E'ck\,\delta(\zeta)$, so $F_p=E'ckG$. The same conditions give
\begin{equation}
A=-\frac{E'c}{4k^2}(1+q)e^{-q},\quad
B=-\frac{E'c}{4k}(1+2q)e^{-q}.
\end{equation}
Now $\sigma_{xz}=-kF'\cos kx$, and the energy is $\frac{ck}4F(h)=E'c^2g_z/(16k)$, where
\begin{equation}
g_z=1-e^{-2q}(1+2q+2q^2).
\end{equation}

\paragraph{Screw part.} With $u_y=V\sin kx$, equilibrium reads $V''-k^2V=-kc$ in the film and $V''-k^2V=0$ below. The solution with $V'(0)=0$ that joins smoothly to a decaying one is $V=(c/k)(1-e^{-q}\cosh kz)$ in the film. Thus $\sigma_{xy}=-\mu c\,e^{-q}\cosh kz\cos kx$, and the energy is
\begin{equation}
\frac{\mu c^2}{4k}e^{-q}\sinh q=\frac{\mu c^2}{8k}g_s,\qquad g_s=1-e^{-2q}.
\end{equation}

Insert $c=2b_i/S$ and multiply by $S$ to obtain the energy per line. Harmonic $n$ contributes $Kb_x^2g_x/n$, $Kb_z^2g_z/n$ and $K(1-\nu)b_s^2g_s/n$, with
\begin{equation}
K=\frac{E'}{8\pi}=\frac{\mu}{4\pi(1-\nu)} .
\end{equation}
For an isolated line, $S\to\infty$, the sum over $1/n$ becomes $\int dk/k$. Each $g_i$ rises from 0 to 1, so $\int[g_i(kh')-g_i(kh)]dk/k=\ln(h'/h)$. All three parts share the same logarithm. Their weights add to $b_x^2+b_z^2+(1-\nu)b_s^2=b^2(1-\nu\cos^2\beta)\equiv B_0$, and
\begin{equation}
W=KB_0\left[\ln\frac hb+1\right].
\label{eq:W}
\end{equation}
Linear elasticity cannot supply the constant, which includes the core; the value 1 is an assumption.

\subsection{Minimum and critical thickness}

With two arrays, each of line length $1/S$ per area,
\begin{equation}
E(\varepsilon)=M\varepsilon^2h+\frac{2W}{b_x}(f-\varepsilon),\qquad
0\le\varepsilon\le f .
\label{eq:E}
\end{equation}
This is convex in $\varepsilon$, so the zero of $dE/d\varepsilon=2M\varepsilon h-2W/b_x$ is the minimum whenever it lies below $f$. Since $K/M=1/[8\pi(1+\nu)]$,
\begin{equation}
\varepsilon^*=\frac Ch\left[\ln\frac hb+1\right],\qquad
C=\frac{b^2(1-\nu\cos^2\beta)}{8\pi(1+\nu)b_x}.
\label{eq:law}
\end{equation}
In this model the residual strain is independent of misfit at fixed $b$ and $\nu$. The misfit decides where the law begins: $\varepsilon^*(h_c)=f$, and the film is coherent below $h_c$. The derivative $d\varepsilon^*/dh=-C\ln(h/b)/h^2$ is negative for $h>b$, so there is one such root if $f<C/b$. Putting $u=-fh_c/C$ turns the condition into $ue^u=-fb/(Ce)$, hence
\begin{equation}
h_c=-\frac Cf\,\mathcal W_{-1}\!\left(-\frac{fb}{Ce}\right),
\end{equation}
where $\mathcal W_{-1}$ is the lower real branch of the Lambert function. The local exponent,
\begin{equation}
\frac{d\ln\varepsilon^*}{d\ln h}=-1+\frac1{\ln(h/b)+1},
\end{equation}
shows a fall slightly slower than $1/h$.

\section{Solution with array interactions}

Equation (\ref{eq:E}) contains the mean stress of the arrays but gives each line a strain field reaching as far as the surface. When $S<h$, neighbouring fields overlap and largely cancel before they reach it. The harmonics above give the correction.

Take $b_x$ and $b_z$ uniform in sign and let the screw parts alternate, so that they produce no mean shear. This is a chosen arrangement, and the minimum found below is the equilibrium within it. Screw parts of uniform sign in each array, with the mean shears of the two arrays cancelling, would twist the film and cost somewhat less energy in a dense array. A uniform plastic shear from $b_z$ causes no stress because the film can tilt freely. The mean of $b_x$ is already in $M\varepsilon^2h$. The non-uniform stress of one array averages to zero over the cuts of the orthogonal array, and the cross term of $b_x$ and $b_z$ vanishes because it averages $\sin kx\cos kx$.

Let $Q=2\pi h/S$, and regularize the core by a factor $e^{-kr_0}$ with $r_0\ll S$. Using $\sum t^n/n=-\ln(1-t)$, $\sum e^{-2Qn}=1/(e^{2Q}-1)$ and $\sum ne^{-2Qn}=1/(4\sinh^2Q)$,
\begin{equation}
\sum_n\frac{g_{x,z}}n=\ln\frac{S}{2\pi r_0}+\ln(1-e^{-2Q})\pm P-R,
\end{equation}
\begin{equation}
P=\frac{2Q}{e^{2Q}-1},\qquad R=\frac{Q^2}{2\sinh^2Q},
\end{equation}
with the upper sign for $x$. As $S\to\infty$ this tends to $\ln(2h/r_0)\pm1-\frac12$. Subtracting that isolated value removes $r_0$:
\begin{equation}
I_{x,z}=\ln\frac{1-e^{-2Q}}{2Q}\pm(P-1)-R+\tfrac12 .
\end{equation}
Alternating screws have period $2S$ and contain the odd harmonics $k=m\pi/S$, each contributing $2K(1-\nu)b_s^2g_s/m$. From $\sum_{\rm odd}2t^m/m=\ln[(1+t)/(1-t)]$, the sum is $\ln[2S/(\pi r_0)]+\ln\tanh(Q/2)$. Subtracting $\ln(2h/r_0)$ leaves
\begin{equation}
I_s=\ln\frac{\tanh(Q/2)}{Q/2}.
\end{equation}
With $\rho=1/S$ the energy is now
\begin{equation}
E=M(f-b_x\rho)^2h+2\rho\left\{W+K\left[b_x^2I_x+b_z^2I_z+(1-\nu)b_s^2I_s\right]\right\}.
\label{eq:full}
\end{equation}

\paragraph{Just above $h_c$.} For $Q\ll1$, $I_x\simeq-2Q$, while $I_z$ and $I_s$ have no linear term. The term linear in $\rho$ is unchanged, so the coherent film becomes unstable at the same $h_c$. The quadratic term changes: $M=(1+\nu)E'$ is replaced by $(1+\nu)E'-E'=\nu E'$. To leading order the relaxation $f-\varepsilon$ is therefore $(1+\nu)/\nu$ times that of the isolated-line model. Interacting arrays relax faster from the start. (With uniform screw parts the quadratic term is negative for the film of the next section, and a relaxed state wins already slightly below $h_c$, by about a quarter of a percent in thickness.) The factor holds only very close to $h_c$: for the film of the next section it is 5.2 in the limit, but 4.4 at 1\,\% above $h_c$ and 2.6 at 10\,\% above.

\paragraph{Thick films.} For $Q\gg1$, $P$ and $R$ vanish, and $I_x=-\ln2Q-\frac12$, $I_z=-\ln2Q+\frac32$, $I_s=-\ln2Q+\ln4$. Since $2Q=4\pi h\rho$, the combination $\ln(h/b)-\ln2Q=-\ln(4\pi b\rho)$ no longer contains $h$. The brace in (\ref{eq:full}) becomes
\begin{equation}
K\left\{B_0[1-\ln(4\pi b\rho)]+D\right\},\quad
D=-\frac{b_x^2}2+\frac{3b_z^2}2+(1-\nu)b_s^2\ln4 .
\end{equation}
Differentiating $\rho$ times this brace subtracts $KB_0$, which cancels the 1. Setting $dE/d\rho=0$ then yields
\begin{equation}
\varepsilon h=\frac{K}{Mb_x}\left[B_0\ln\frac S{4\pi b}+D\right].
\label{eq:sat}
\end{equation}
In this ordered array the logarithm has stopped growing with thickness. Once $\varepsilon\ll f$, $S\simeq b_x/f$ is nearly constant and the strain falls as $1/h$. The misfit has returned, but weakly: $\varepsilon h$ changes by $-C$ per unit of $\ln f$.

\section{The InGaAs film}

The Voigt average gives $\mu=(C_{11}-C_{12}+3C_{44})/5=48.4$ GPa and $\lambda=(C_{11}+4C_{12}-2C_{44})/5=43.4$ GPa. Then $\nu=\lambda/[2(\lambda+\mu)]=0.236$, $M=156.7$ GPa, $K=5.04$ GPa and $C=0.0242$ nm. The critical thickness for $60^\circ$ lines is 6.5 nm; pure edge lines with $b_x=b$, if they could form, would lower the energy from about 3 to 4 nm on, depending on their core energy.

With isolated-line energies, (\ref{eq:law}) and (\ref{eq:count}) give
\begin{align}
\varepsilon^*&=\frac{0.02421\times6.522}{100}=0.158\,\%,\\
S&=\frac{0.1999\ \mathrm{nm}}{0.01413-0.00158}=15.9\ \mathrm{nm}.
\end{align}
With interactions, numerical minimization of (\ref{eq:full}) over $\rho$ gives $\varepsilon=0.049\,\%$ and $S=14.7$ nm. Equation (\ref{eq:sat}) shows the parts: $B_0\ln[S/(4\pi b)]=0.161$ nm$^2$, $D=0.142$ nm$^2$ and $K/(Mb_xh)=1.61\times10^{-3}$ nm$^{-2}$, whose product is again $0.049\,\%$. The coherent film would store 3.13 J/m$^2$; the relaxed one stores 0.32 J/m$^2$, nearly all of it in the dislocation fields.

The same minimizations at other thicknesses, with $x=0.2$, give:

\begin{center}
\begin{tabular}{r|rr|rr}
 & \multicolumn{2}{c|}{isolated} & \multicolumn{2}{c}{interacting}\\
$h$ (nm) & $\varepsilon$ (\%) & $S$ (nm) & $\varepsilon$ (\%) & $S$ (nm)\\ \hline
10 & 1.02 & 51.1 & 0.72 & 28.7\\
20 & 0.59 & 24.4 & 0.27 & 17.4\\
50 & 0.28 & 17.7 & 0.099 & 15.2\\
100 & 0.158 & 15.9 & 0.049 & 14.7\\
200 & 0.087 & 15.1 & 0.024 & 14.4
\end{tabular}
\end{center}

At 100 nm the local exponents are $-0.85$ and $-1.02$. The second is slightly steeper than $-1$ because $S$ still shrinks with thickness, which lowers the logarithm in (\ref{eq:sat}).

Now hold $h=100$ nm and raise the indium fraction from 0.1 to 0.3, so that $f$ grows from 0.71 to 2.10\,\%. The isolated-line strain stays at 0.158\,\%. The interacting one falls from 0.067 to 0.039\,\%: a threefold misfit lowers the strain by about two fifths. The interacting spacing falls from 31 to 9.7 nm, nearly as $1/f$.

\section{Comparison of estimate and solution}

The scaling estimate of 0.09\,\% has the form of the isolated-line law and is too small by a factor 1.8 against it. The factor is traceable: $b/b_x=2$, because half of the Burgers vector relieves misfit; $(1-\nu\cos^2\beta)/(1+\nu)=0.76$; and $6.52/5.52=1.18$ from the core constant. The same ratio $b/b_x$ explains why the estimated spacing, 28 nm, is twice the fully relaxed value $b_x/f=14.1$ nm.

Against the interacting solution the estimate is too large by a factor 1.8. Two errors partly cancel here: the prefactors just listed make the estimate too small by 1.8, while the neglected interactions make it too large by $0.158/0.049=3.2$. The second error is one of form. Scaling took $h$ as the outer reach of each strain field, whereas in a dense, ordered array that reach is set by $S$. In such an array the $\ln(h)/h$ law and strict independence of misfit are lost. What survives, well above $h_c$, is a fall close to $1/h$ with a weak misfit dependence. At 100 nm the spacing of separate $60^\circ$ lines is robust because it depends on $f-\varepsilon$, and $\varepsilon$ is small beside $f$ with or without interactions.

\section{Bearing on real films}

The elastic input is rough. Changing the core constant by $\pm0.5$ moves the interacting strain between 0.036 and 0.061\,\%, but the spacing by only about 1\,\%. The signs of the Burgers vector parts matter as much: the strain is 0.042\,\% if the screw parts are uniform and twist the film, and 0.067\,\% in an evenly spaced array where $b_z$ alternates along with the screw parts, while the spacing stays between 14.6 and 14.9 nm. If the signs of $b_z$ and $b_s$ are random, the interactions of these parts average out, so that $I_z=I_s=0$ in (\ref{eq:full}). The strain is then 0.12\,\%, the spacing is 15.5 nm, and $\varepsilon h$ keeps growing slowly with $\ln h$. The array with alternating $b_z$ is not stable if its lines can climb along the interface, because neighbouring lines attract. They can then combine in pairs, $\tfrac12a_s[101]+\tfrac12a_s[01\bar1]=\tfrac12a_s[110]$, into pure edge dislocations with $b_x=b$. With the same core constant, (\ref{eq:full}) gives $\varepsilon=0.016\,\%$, $S=28.6$ nm and an energy of only 0.13 J/m$^2$. The constant matters here: if the core cutoff $r_0$ is kept equal to that of the $60^\circ$ lines instead, the values are 0.031\,\%, 28.9 nm and 0.19 J/m$^2$, still well below the energy of the separate lines. The results above therefore hold for $60^\circ$ lines that stay separate. The cubic biaxial modulus, $C_{11}+C_{12}-2C_{12}^2/C_{11}=124$ GPa, would raise the isolated-line strain by 26\,\% at fixed line energy; anisotropy also lowers the energy of the whole line by about 4\,\%, which leaves a net rise of about a fifth. The interacting strain rises by a similar fraction, to about 0.06\,\%, and the critical thickness rises from 6.5 to about 8.4 nm. With rough expansion coefficients of $5.7$ and $4.5\times10^{-6}$ K$^{-1}$ for GaAs and InAs, cooling from 800 to 300 K with a fixed array adds 0.012\,\% compression, a quarter of the interacting result.

The assumption most open to failure is equilibrium itself. Dislocations must nucleate and glide. For a rough glide barrier of 1.5 eV, at fixed stress and prefactor, the same cooling slows glide by a factor of about $10^{16}$; for a barrier of 1.0 eV the factor is only about $3\times10^{10}$. Such a ratio does not fix the absolute rate. It shows that the array is set mainly at high temperature, and how completely it is frozen at room temperature depends on the barrier, the stress and the prefactor. A film whose dislocations formed too slowly during growth keeps more strain than calculated here, up to the full 1.4\,\% if it stays coherent, and its spacing is correspondingly larger. This is the usual case: grown InGaAs films of this thickness are commonly reported to keep several tenths of a percent, well above either equilibrium value, and the two arrays need not be equal, because the two line directions of a zinc-blende crystal glide at different rates. The value $S\approx15$ nm therefore applies to a 100 nm film that has had the time and the dislocation sources to reach the equilibrium density of $60^\circ$ lines, and in which these lines have not combined into edge dislocations.
